Does an isothermal CH₄–H₂ mixing layer carry heat? Dufour flux at 50 Torr

QUESTION

I am looking at the layer between a methane-rich and a hydrogen-rich gas stream in a process chamber. The z axis points from the methane side to the hydrogen side. At the plane I care about, I have

pressure p = 50 Torr, uniform through the layer
temperature T = 300 K
methane mole fraction x₁ = 0.4, hydrogen mole fraction x₂ = 1 − x₁
composition gradient dx₁/dz = −G, with G = 0.6 per cm
molecular masses m₁ = 16.04 amu (CH₄) and m₂ = 2.016 amu (H₂)

As a model I treat both gases as dilute and their molecules as structureless, so that they carry translational energy alone and collide elastically. For this model mixture at the same p, T and x₁ I assume

diffusion coefficient D₁₂ = 10 cm²/s
thermal conductivity λ = 0.06 W/(m K), defined for zero relative diffusion
a thermal-diffusion reading: with uniform composition and a temperature gradient of 20 K/cm, methane drifts relative to hydrogen at 0.2 cm/s, towards the cold side

There is no net flow of molecules across the plane in the laboratory frame.

(a) If the layer is isothermal, how much heat crosses the plane? Can I get it from the drift reading, although that was a different experiment?
(b) If the same composition gradient is maintained but no net energy may cross the plane, what temperature gradient results?
(c) Heat flowing without a temperature gradient looks suspicious. Is the entropy production positive in both cases?

ANSWER

Yes, the drift reading is enough for the Dufour flux. One coefficient governs both effects, because the collision operator is symmetric. I derive that first and then put in the numbers.

1. What drives the gas out of equilibrium

Let k be Boltzmann's constant, n_i the number density of species i, n = n₁ + n₂, and C the molecular velocity relative to the mass-average velocity u. The diffusion velocity V_i is the mean of C for species i. Write the distribution as f_i = f_i⁰(1 + φ_i), where f_i⁰ is the local Maxwellian and φ_i is kept to first order in the gradients. Put W² = m_i C²/(2kT).

At uniform pressure n_i = x_i p/(kT), so

f_i⁰ ∝ x_i T^(−5/2) exp(−W²).

The spatial derivative along C, taken at fixed C, is therefore

C·∇ ln f_i⁰ = (W² − 5/2) C·∇ln T + C·∇ln x_i.

Without body forces, uniform pressure also means that u has no acceleration at this order. Gradients of u give terms even in C. Their response is even in C too, and adds nothing to a diffusion velocity or a heat flux.

Since ∇x₂ = −∇x₁, the two source vectors can be written as

a_i = (W² − 5/2) C
b₁ = C/n₁, b₂ = −C/n₂

and the linearised Boltzmann equation becomes

J_i(φ) = −f_i⁰ (a_i·∇ln T + n b_i·∇x₁).

Here J is the linearised collision operator,

J_i(φ) = Σ_j ∫∫ f_i⁰ f_j⁰ (φ_i + φ_j − φ_i′ − φ_j′) g dσ dc_j,

with relative speed g, cross-section element dσ, and primes for values after the collision.

2. The symmetry

For two sets of functions F and G′ define the bracket

[F, G′] = Σ_i ∫ F_i·J_i(G′) dc_i.

Exchange the names of the two partners, then exchange each collision with its inverse, and average the resulting expressions. Since f_i⁰ f_j⁰ is the same before and after an elastic collision, this gives

[F, G′] = (1/4) Σ_ij ∫∫∫ f_i⁰ f_j⁰ ΔF·ΔG′ g dσ dc_i dc_j,

where ΔF = F_i + F_j − F_i′ − F_j′. Two facts follow at once: [F, G′] = [G′, F], and [F, F] ≥ 0.

Now let A and B solve J(A) = f⁰a and J(B) = f⁰b. I take short-range forces for which the Fredholm solvability theorem holds. It requires the sources to carry no net momentum. For a, this holds because the integral of W⁴(W² − 5/2) exp(−W²) over W from 0 to ∞ vanishes. For b, the two species contribute equal and opposite amounts. The solution is then

φ = −A·∇ln T − n B·∇x₁.

3. The two fluxes

Let w = V₁ − V₂ be the relative diffusion velocity. Let q be the heat flux in the frame moving with u, and subtract the enthalpy carried by diffusion:

q′ = q − (5/2) kT (n₁V₁ + n₂V₂).

Since m_i C²/2 = kT W², both fluxes are moments of φ with the source vectors themselves:

q′ = kT Σ_i ∫ f_i⁰ a_i φ_i dc_i
w = Σ_i ∫ f_i⁰ b_i φ_i dc_i

Insert φ. Averaging over directions gives a factor 1/3, and f⁰a and f⁰b can be replaced by J(A) and J(B):

q′ = −(kT/3) { [A,A] ∇ln T + n [B,A] ∇x₁ }
w = −(1/3) { [A,B] ∇ln T + n [B,B] ∇x₁ }

The heat flux contains [B,A] and the diffusion velocity contains [A,B]. These are equal. Define

D₁₂/(x₁x₂) = n [B,B]/3
k_T = [A,B]/(n [B,B])

The denominator is positive: [B,B] = 0 would make ΔB vanish in every collision and hence J(B) = 0, while f⁰b is not zero. The second flux equation becomes

w = −(D₁₂/(x₁x₂)) (∇x₁ + k_T ∇ln T).    (i)

Use (i) to eliminate ∇x₁ from q′, with p = nkT:

q′ = −λ∇T + p k_T w    (ii)
λ = (k/3) { [A,A] − [A,B]²/[B,B] }

By the Cauchy–Schwarz inequality λ ≥ 0. Written out for q, equation (ii) is

q = −λ∇T + (5/2) kT (n₁V₁ + n₂V₂) + p k_T (V₁ − V₂).

The same k_T stands in (i), where it describes thermal diffusion, and in (ii), where it describes the Dufour effect. With this sign convention, positive k_T sends species 1 towards the cold side.

4. From the drift reading to the Dufour flux

It is convenient to define D_T = k_T D₁₂/(x₁x₂). The two cross effects are then

uniform composition: w = −D_T (dT/dz)/T
uniform temperature: q′ = −p D_T dx₁/dz

The reading gives

D_T = (0.2 cm/s)(300 K)/(20 K/cm) = 3.00 cm²/s.

It is positive because methane moved towards the cold side. The thermal-diffusion ratio is

k_T = D_T x₁x₂/D₁₂ = 0.0720.

5. Part (a): the isothermal layer

From (i), with dx₁/dz = −G,

w = D₁₂G/(x₁x₂) = (10 cm²/s)(0.6 cm⁻¹)/0.240 = 25.0 cm/s,

so methane moves towards the hydrogen side relative to hydrogen.

In SI units p = 6666 Pa, D_T = 3.00 × 10⁻⁴ m²/s and G = 60.0 m⁻¹. Hence

q′ = p D_T G = 120 W/m².

The units work because Pa·(m²/s)·(1/m) = Pa·m/s = W/m². The positive sign means energy flow towards the hydrogen side.

Is q′ the energy flux through a plane fixed in the laboratory? To first order in the gradients, the laboratory energy flux is

Q = q + (5/2) p u.

No net molecular flow means n₁V₁ + n₂V₂ = −nu. The diffusion-enthalpy term in q then equals −(5/2)pu and cancels the bulk term, leaving Q = q′. So the answer to (a) is 120 W/m², or 12.0 mW/cm².

The heat flux q in the mass-average frame is a different number. Zero mass flux in that frame gives, with m̄ = x₁m₁ + x₂m₂ = 7.63 amu,

V₁ = x₂m₂w/m̄ = 3.97 cm/s
V₂ = −x₁m₁w/m̄ = −21.0 cm/s

The enthalpy term is

(5/2) kT (n₁V₁ + n₂V₂) = −(5/2) p D₁₂G (m₁ − m₂)/m̄ = −1840 W/m².

Adding the Dufour part gives q = −1720 W/m². In this frame the heat flux points towards the methane side, opposite to the laboratory energy flux. The frame itself moves at u = 11.0 cm/s towards the hydrogen side, and the bulk enthalpy flux (5/2)pu = 1840 W/m² restores Q = 120 W/m². A quoted heat flux in a diffusing mixture therefore needs its frame stated.

6. Part (b): no net energy flux

Now set Q = q′ = 0 and keep dx₁/dz = −G. Equations (i) and (ii) give

λ dT/dz = p k_T w
w = (D₁₂/(x₁x₂)) (G − k_T (dT/dz)/T)

Eliminate w and collect the terms in dT/dz:

dT/dz = p D_T G/λ₀
λ₀ = λ + p k_T D_T/T

The coefficient λ₀ has its own meaning. Putting ∇x₁ = 0 in (i) and (ii) gives q′ = −λ₀∇T, so λ₀ is the conductivity at uniform composition, with thermal diffusion running. Numerically,

p k_T D_T/T = 4.80 × 10⁻⁴ W/(m K)
λ₀ = 0.06048 W/(m K)
dT/dz = (120 W/m²)/(0.06048 W/(m K)) = 1980 K/m = 19.8 K/cm

The temperature rises towards the hydrogen side. Conduction back towards the methane side then balances the Dufour flux.

This gradient acts back on diffusion. Inserting it into the expression for w gives

w(b)/w(a) = 1 − p k_T D_T/(λ₀T) = λ/λ₀ = 0.9921.

For the model parameters, the relative velocity thus falls from 25.00 cm/s to 24.80 cm/s.

7. Part (c): entropy production

The local entropy production follows from the Boltzmann equation as σ = k[φ, φ] to leading order, which cannot be negative. In terms of the fluxes this reads

Tσ = −q′·∇ln T − p w·∇x₁.

Substitute (ii) for q′ and use (i) to replace ∇x₁. The two terms containing p k_T w·∇ln T cancel, and

Tσ = λ|∇T|²/T + p x₁x₂|w|²/D₁₂.

Each term is non-negative. The Dufour term has dropped out of this form: it transfers heat reversibly, while the accompanying interdiffusion produces entropy.

The entropy production identifies the conjugate forces, and with them the flux laws (i) and (ii) show the Onsager symmetry. Take the forces X_q = −∇ln T/T and X_w = −p∇x₁/T, so that σ = q′·X_q + w·X_w. The response of q′ to X_w is T D_T, and so is the response of w to X_q. Both cross coefficients equal 0.0900 K m²/s here.

For the isothermal layer,

σ(a) = p x₁x₂w²/(D₁₂T) = 333 W/(m³ K).

For the layer with zero net energy flux, the two contributions are

conduction: λ(dT/dz)²/T² = 2.62 W/(m³ K)
interdiffusion: p x₁x₂w²/(D₁₂T) = 328 W/(m³ K)

and their sum is σ(b) = 331 W/(m³ K). Both cases obey the second law.

RESULTS FOR THE MODEL MIXTURE

(a) The isothermal layer carries 120 W/m² towards the hydrogen side in the laboratory frame, obtained from the thermal-diffusion reading through the common coefficient D_T = 3.00 cm²/s.

(b) With no net energy flux, the temperature rises towards the hydrogen side by 19.8 K/cm.

(c) The entropy production is positive in both cases: 333 and 331 W/(m³ K), respectively.